How an n-type film can give a positive Hall coefficient

A disc of n-type film, 10 mm across and 200 nm thick, contains no holes. Four small contacts stand in a square on it, each 2.5 mm from the centre. The Hall coefficient they give, after reversal of the magnetic field, is +14.9 m²/C. Read in the usual way, this is a hole density of 2.1×10¹⁸ cm⁻³ with a mobility of 4.5 cm²/Vs, a believable report of p-type ZnO. Where does the positive sign come from?

**The film and the sign convention**

The electron density is 10¹⁷ cm⁻³ within 2.5 mm of the centre (zone 1) and 10¹⁸ cm⁻³ in the rim (zone 2). The mobility μ is 20 cm²/Vs everywhere. The field B = 0.5 T points along +z, out of the film.

For electrons with sheet density n_s and drift velocity v, the balance of force and friction is v = −μ(E + v×B). Putting v = −J/(e n_s), where J is the sheet current density, gives

E = J/G − R J×B, G = e n_s μ, R = −1/(e n_s).

Here E = −∇φ, and φ is what a voltmeter reads, the electrochemical potential per charge, so diffusion is included. The sheet conductances are G1 = 6.41×10⁻⁶ S and G2 = 6.41×10⁻⁵ S. The local Hall coefficients are R1 = −312.1 m²/C and R2 = −31.21 m²/C.

The contacts A, B, C, D run anticlockwise. Current I enters at A and leaves at C. The apparent coefficient R_app is the part of V_B − V_D that is odd in the field, divided by I and by the field. With contacts on the edge of a uniform film it equals R, so it is positive for holes.

**What the measurement averages**

Let J1 be the current of the measurement, with potential φ1. Let J2 be an auxiliary current I, at zero field, entering at B and leaving at D, with potential φ2. No current crosses the film edge elsewhere, so integration by parts gives

∫ J2·E1 dA = I(V_B − V_D),
∫ J1·E2 dA = I[φ2(A) − φ2(C)].

The second line does not depend on the field. Since E2 = J2/G, its left side is ∫ J1·J2/G dA. Inserting E1 = J1/G − R J1×B in the first line, and using J2·(J1×B) = −B(J1×J2)_z, we find

V_B − V_D = φ2(A) − φ2(C) + (B/I) ∫ R (J1×J2)_z dA.

The first part is an offset that survives at zero field. To first order in μB, J1 in the last term may be replaced by its zero-field value. Therefore

R_app = ∫ R w dA, w = (J1×J2)_z/I².

The local coefficient is weighted by w. If w is negative over part of the film, electrons there contribute a positive Hall signal.

**The weights of the two zones**

Measure lengths in units of the disc radius; w dA is unaffected. The contacts lie at r = a = 0.5, on the zone boundary. The source there is

(I/a)[δ(θ) − δ(θ−π)] = (2I/πa) Σ cos kθ, k = 1, 3, 5, …

because the even harmonics cancel. Write φ1 = Σ A_k f_k(r) cos kθ. In each zone φ1 is harmonic, so

f_k = (r/a)^k for r < a,
f_k = (r^k + r^−k)/(a^k + a^−k) for r > a.

Both equal 1 at r = a, and the outer one has zero slope at the edge r = 1. At r = a the slopes are k/a inside and −k t_k/a outside, with

t_k = (1 − a^2k)/(1 + a^2k).

The radial current just outside the circle minus that just inside must equal the source:

(k/a)(G1 + G2 t_k) A_k = 2I/(πa), so A_k = 2I/[πk(G1 + G2 t_k)].

The auxiliary potential is the same pattern turned by 90°. For odd k, cos k(θ−π/2) = s_k sin kθ, with s_k = +1, −1, +1, … for k = 1, 3, 5, …

In each zone (J1×J2)_z = G²(∇φ1×∇φ2)_z, and the last factor is the curl of φ1∇φ2. By Stokes' theorem its area integral is a difference of circle integrals of the form

∮ φ1 ∂φ2/∂θ dθ = π Σ s_k k A_k² f_k².

For the centre, f_k = 1 on its boundary. For the rim we need f_k(1)² − 1. Since f_k(1) = 2a^k/(1 + a^2k), this difference is −t_k². Inserting A_k, the integrated weights are

W1 = Σ s_k (4/πk) G1²/(G1 + G2 t_k)²,
W2 = −Σ s_k (4/πk) G2² t_k²/(G1 + G2 t_k)²,

and R_app = R1 W1 + R2 W2.

The origin of the minus sign is visible in the leading harmonic, k = 1, for which (∇φ1×∇φ2)_z is proportional to f f′/r. The potential amplitude f rises towards the contact circle and falls beyond it. In this harmonic taken alone, the radial parts of both currents reverse across the circle while their tangential parts do not, and the cross product changes sign. The full currents differ in detail. Between the point contacts the radial current is continuous across the circle, so w stays positive in a thin band just outside it and turns negative farther out; for G1/G2 = 0.1, midway between two contacts, this happens between r = 0.55 and 0.6. It is the integrated weight of the rim that is negative.

**The numbers**

With G1/G2 = 0.1, the first two values are t_1 = 0.6 and t_3 = 0.9692. At large k, t_k tends to 1 and the fraction in W2 tends to 1/1.1² = 0.8264. Since Σ s_k 4/(πk) = 1, this limit can be summed separately, and the rest converges quickly:

W2 = −[0.8264 + 1.2732(0.7347 − 0.8264) − 0.4244(0.8217 − 0.8264) + …] = −0.712.

In the same way W1 = 0.0235. Hence

R_app = (−312.1)(0.0235) + (−31.21)(−0.7116) = −7.3 + 22.2 = +14.9 m²/C.

The rim wins because its weight is 30 times that of the centre in size, while its |R| is only ten times smaller. Carrying most of the current is not enough by itself: at a density ratio of 0.35 the rim carries 60 % of the current and the sign is still negative. The rim's low |R| does not save the sign here, since for given potential gradients the contribution scales as G²|R| = e n_s μ². A direct numerical solution of the current flow at +B and −B gives 14.85 m²/C against 14.86 m²/C from the series. At I = 10 μA the Hall voltage is 74 μV.

The false mobility needs the sheet resistance from the same contacts. For this fourfold symmetric layout the van der Pauw formula is R_s = (π/ln 2)(V_D − V_C)/I, with current from A to B. A single source of current I has harmonics of every k, with amplitude C_k = I/[πk(G1 + G2 t_k)] by the same matching. Adding the source at θ = 0 and the drain at θ = π/2,

V_D − V_C = 2 Σ C_k [cos(kπ/2) − cos kπ], k = 1, 2, 3, …

This gives R_s = 33.1 kΩ, and R_app/R_s = 4.5 cm²/Vs. Neither this number nor the hole density describes anything in the film.

**Limits and a second case**

In a uniform film, G1 = G2 and R1 = R2 = R. Each term then contains (1 − t_k²)/(1 + t_k)² = (1 − t_k)/(1 + t_k) = a^2k, and

R_app/R = (4/π) Σ s_k a^2k/k = (4/π) arctan(a²).

This is positive for every a. Inset contacts in a centred square on a uniform disc reduce the signal but keep its sign. At a = 0.5 the factor is 0.312, so the density is overestimated 3.2 times.

In the opposite limit the centre loses its carriers. Then G1 → 0 and G1²R1 → 0, and the sum becomes R_app = −R2. The reversal is complete: the contacts stand on the rim of what is electrically a hole in the film.

A variation of density is not even required. Keep the density uniform and let only the mobility differ, with ratio g = G1/G2. Each term now contains (g² − t_k²)/(g + t_k)² = (g − t_k)/(g + t_k). For g = 0.2 and a = 0.5 this gives R_app = −0.46 R, again the wrong sign. What matters is how the current is distributed.

The sign reverses when the centre-to-rim ratio falls below a threshold. Here the zone boundary moves with the contacts:

a = 0.5: density ratio 0.29, or mobility ratio 0.53
a = 0.7: density ratio 0.091, or mobility ratio 0.28
a = 0.9: density ratio 0.0087, or mobility ratio 0.084

The nearer the contacts are to the edge, the stronger the contrast must be.

**The correct general statement**

Unevenness alone cannot reverse the sign if the contacts are on the edge. Precisely: let a film without openings have any smooth positive G(x,y) and a local Hall coefficient R(x,y). Place four point contacts on its outer edge in the order A, B, C, D. Then, to first order in μB, w > 0 throughout the interior and ∫ w dA = 1. So R_app is a true average of R, and an n-type film gives a negative value whose size lies between the smallest and largest local |R|.

For the proof, describe each zero-field current by a stream function, J = I(∂ψ/∂y, −∂ψ/∂x). Then w = (∇ψ1×∇ψ2)_z. Going anticlockwise along the edge, the change of ψ is the outflowing current divided by I. Hence ψ1 falls by 1 at A and rises by 1 at C, while ψ2 falls by 1 at B and rises by 1 at D. Between contacts both are constant. With suitable additive constants, (ψ1, ψ2) takes these values:

arc AB: (0,1); arc BC: (0,0); arc CD: (1,0); arc DA: (1,1).

These are the corners of a unit square, taken anticlockwise. Regard each point contact as the limit of a short one through which current passes in one direction; the edge then traces the sides of the square once. By Stokes' theorem ∫ w dA = ∮ ψ1 dψ2, which is the enclosed area, 1.

It remains to show that w has no zero inside. Because J/G has no curl at zero field, both stream functions obey

∇·(G⁻¹∇ψ) = 0,

and so does any combination f = αψ1 + βψ2. Solutions of this equation have no interior maximum or minimum unless they are constant.

Suppose w = 0 at an interior point P. The two gradients are parallel there, so some α and β, not both zero, make ∇f = 0 at P. This f is not constant, since the four corners do not lie on one line. Expand f − f(P) about P. A non-constant solution cannot vanish there to infinite order, a standard property of such equations. Its lowest-order part has some degree m ≥ 2, and the equation makes that part harmonic, of the form ρ^m cos(mχ + δ) in polar coordinates about P after a fixed shift of angle. Around P there are thus at least four sectors in which f − f(P) is alternately positive and negative.

Follow each sector outward through the region where f − f(P) keeps its sign. The region must reach the edge at a point where the difference is not zero; otherwise f would have an interior extremum. Two positive sectors cannot join inside the film, because the loop formed through P would shut a negative sector off from the edge. The same holds with the signs exchanged. So the edge carries at least four stretches of alternating sign.

But on the edge f is a linear function followed once round a square. It rises from its lowest value to its highest and falls back, with possible level stretches, so f − f(P) has at most two sign changes. This is a contradiction. So w never vanishes, and being continuous with integral 1, it is positive. A sharp zone boundary is a limit of smooth ones, and there w cannot become negative.

The step that fails for inset contacts is the first one: the stream functions no longer take all their jumps on the edge, and the map to the square is lost.

The statement was also tested numerically on six random uneven films, with density varying 20-fold, mobility 4-fold, and edge contacts displaced from a regular square. All six gave a negative coefficient within the range of local values.

**Moving the contacts on the same film**

Now keep the example film fixed, with its zone boundary at 2.5 mm, and move the contacts outward:

3.0 mm from the centre: +2.4 m²/C
3.5 mm: −8.7 m²/C
4.0 mm: −18.6 m²/C
5.0 mm (edge): −35.8 m²/C

At the edge the apparent electron density is 8.7×10¹⁷ cm⁻³, between the two true values. At 3.5 mm the sign is right, but the implied density is 3.6×10¹⁸ cm⁻³, more than exists anywhere in the film. A correct sign from inset contacts does not certify the density.

Two precautions do not expose the false sign. Field reversal removes the zero-field offset, but R_app is what remains after that removal. Exchanging the current and voltage pairs also changes nothing: with current from B to D and voltage V_C − V_A, the weight is J2×(−J1) = J1×J2, the same as before. Within this low-field model the two results agree for any film, right or wrong.

Field reversal is still necessary. Misplacing one voltage contact by 0.049 mm along the contact circle adds an offset of about 1.9 mV, 25 times the Hall voltage. If that offset drifted by 8 % between the two field readings, the error would equal the whole signal.

**How far the example represents a real film**

The densities and mobility are in the rough range of unintentionally doped ZnO films at room temperature. The tenfold density step and the contacts halfway to the centre are deliberately severe. The film is taken with its c axis normal to the plane, so conduction in the plane is isotropic. Four of the idealizations, changed one at a time, move R_app from 14.9 m²/C as follows:

contact dots 0.5 mm wide, highly conducting: 7.8 m²/C on refined meshes (the coarse mesh of the output below gives 7.3)
Hall scattering factor 1.93 in the centre, 1 in the rim: 8.0 m²/C
zone boundary smoothed over about 0.5 mm to each side: 13.0 m²/C for a tanh profile in log n, 9.5 m²/C for a tanh profile in n
depletion of one surface with 0.3 V band bending, relative permittivity 8.5: 19.0 m²/C for an abrupt depletion edge, 18.8 m²/C for a smooth one

The factor 1.93 is that of non-degenerate electrons with a scattering time growing as energy to the power 3/2; using it in one zone alone is a pessimistic choice. It is also only a stand-in: at 20 cm²/Vs and a mass of 0.28 electron masses the mean free path is about 0.7 nm, well below the thermal wavelength of 8 nm, so a relaxation-time value is not reliable for such a film. Each of these four changes separately leaves the sign positive. The first two changes acting together leave only about +2 m²/C, so this particular film is not safely reversed if both are present. A less conducting centre would give more margin, since the point-contact limit is −R2 = +31.2 m²/C.

Two further idealizations can undo the reversal on their own. The first is equal mobility in both zones. If the centre's mobility is raised at fixed densities, G1 grows while R1 stays fixed, and the series gives 9.9 m²/C at 1.25 times the rim's mobility and 4.7 m²/C at 1.5 times; above 1.73 times the sign is negative. The second is the absence of a parallel n-type surface or interface layer. A layer common to both zones lowers the contrast: with the film's mobility, 5.4×10¹² cm⁻² added to the sheet densities of 2×10¹² and 2×10¹³ cm⁻² brings their ratio to the threshold 0.29, and a more mobile layer needs less.

The following neglected effects are small here. The Debye length in the centre is 11 nm, far below the millimetre scale of the zones; (μB)² is 10⁻⁶; and the field at the rim of a contact dot is about 2 V/cm. The rim density is 0.27 of the band's effective density of states, for an assumed mass of 0.28 electron masses, so degeneracy is mild.

The remedy follows from the proof: put small contacts on the outer edge, or cut the film so that its outer edge passes through them and no opening is left inside (cutting out the centre instead gives +31.2 m²/C, the complete reversal), and measure again with field reversal. If the coefficient is still positive, then within this model of a single sheet at low field, R must be positive somewhere in the film. With inset contacts that conclusion is not available. The proof is for point contacts; large metal contacts on the edge shunt the signal, and contacts 1 mm in radius, centred on the edge, cut it from −35.8 to about −16 m²/C on the example film, so the size of R_app is then no longer bounded by the local values. The main values are in the numerical output below.

Computed results

```
disc radius 5.0 mm, thickness 200 nm, contact radius 2.50 mm
electron density: centre 1.0e+17, rim 1.0e+18 cm^-3
mobility 20 cm2/Vs, field 0.5 T, current 10 uA, temperature 300 K
sheet conductance: centre 6.4087e-06, rim 6.4087e-05 S
local Hall coefficient: centre -312.08, rim -31.21 m2/C
weights: centre 0.0235, rim -0.7116, sum -0.6880
contributions: centre -7.343, rim 22.206 m2/C
apparent Hall coefficient: series 14.864, numerical 14.852 m2/C
Hall voltage (field-odd part) 74.32 uV
false hole density 2.100e+18 cm^-3
apparent sheet resistance: series 33073.8, numerical 33071.4 ohm
false hole mobility 4.49 cm2/Vs
same film, contacts moved outward (numerical):
  contact radius 2.5 mm: R_app 14.85 m2/C
  contact radius 3.0 mm: R_app 2.38 m2/C
  contact radius 3.5 mm: R_app -8.66 m2/C
  contact radius 4.0 mm: R_app -18.58 m2/C
  contact radius 4.5 mm: R_app -27.59 m2/C
  contact radius 5.0 mm: R_app -35.82 m2/C
edge contacts: apparent electron density 8.711e+17 cm^-3
uniform film, R_app/R (law, numerical):
  contact radius/disc radius 0.5: 0.3119, 0.3120
  contact radius/disc radius 0.7: 0.5801, 0.5802
  contact radius/disc radius 0.9: 0.8668, 0.8670
  contact radius/disc radius 1.0: 1.0000, 1.0001
nearly insulating centre (ratio 1e-05): R_app/R2 -0.9980
mobility ratio 0.2, equal density: R_app/R2 -0.4581, numerical -0.4573
threshold centre/rim ratio (density only, mobility only):
  contact radius/disc radius 0.5: 0.2920, 0.5308
  contact radius/disc radius 0.6: 0.1734, 0.4011
  contact radius/disc radius 0.7: 0.0907, 0.2833
  contact radius/disc radius 0.8: 0.0375, 0.1781
  contact radius/disc radius 0.9: 0.0087, 0.0843
random films, edge contacts: 6 of 6 negative
  density span 20x, mobility span 4x
  largest negative weight 0.00000, largest error of weight sum 0.00048
graded boundary (tanh length 0.5 mm): R_app 12.95 m2/C
contact dots of 0.5 mm diameter: R_app 7.29 m2/C
Hall factor 1.933 in centre, 1 in rim: R_app 8.01 m2/C
surface depletion at 0.3 V: centre 53.1, rim 16.8 nm, R_app 19.01 m2/C
band density of states (mass 0.28) 3.72e+18 cm^-3, rim n/Nc 0.269
Debye length in centre 11.0 nm
mobility*field 1.0e-03, squared 1.0e-06
electric field at contact rim about 1.81 V/cm
probe misplaced by 0.049 mm: offset 1852 uV, 24.9 times the Hall voltage
offset drift between field readings that cancels the signal: 8.0 %
```
